# How a 0.2 nm gap dominates a SrTiO3 gate stack: verification in Python

```python
"""Vacuum gap in series with a SrTiO3 membrane: share of the EOT.

Result under test: share = d / (d + t/eps_m), which is 0.80 for
d = 0.2 nm (gap), t = 15 nm (membrane), eps_m = 300.
EOT is the thickness of SiO2 (relative permittivity 3.9) that has the
same capacitance per area. The gap has relative permittivity 1.
The channel is at potential zero, the gate at the applied voltage.
Other material parameters are rough values used to size corrections.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

eps0, charge, hbar = const.epsilon_0, const.e, const.hbar
nm = 1e-9
gap, membrane, eps_m, eps_ox = 0.2, 15.0, 300.0, 3.9
voltage, temperature = 0.25, 300.0
kT = const.k * temperature / charge  # eV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def solve_stack(layers, bias, sheet_charge=0.0):
    """Discretized Poisson equation; layers are (nm, permittivity).

    A fixed sheet charge may sit at the end of the first layer.
    Returns gate charge, field energy per area, potential there.
    """
    cells = 40
    width = np.repeat([thick * nm / cells for thick, _ in layers], cells)
    permittivity = np.repeat([eps for _, eps in layers], cells)
    link = eps0 * permittivity / width
    matrix = (np.diag(link[:-1] + link[1:])
              - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1))
    source = np.zeros(len(link) - 1)
    source[-1] += link[-1] * bias
    if sheet_charge:
        source[cells - 1] += sheet_charge
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, source), [bias]))
    gate_charge = link[-1] * (bias - phi[-2])
    energy = 0.5 * np.sum(link * np.diff(phi)**2)
    return gate_charge, energy, phi[min(cells, len(phi) - 1)]


def numerical_eot(layers, reference=eps_ox):
    """Vary one reference film until its capacitance matches."""
    target = solve_stack(layers, 1.0)[0]
    return brentq(lambda thick: solve_stack([(thick, reference)], 1.0)[0]
                  - target, 1e-3, 20.0, xtol=1e-12)


def gap_share(gap_width, permittivity):
    return gap_width / (gap_width + membrane / permittivity)


# Main result, from the Poisson equation and from the closed formulas.
stack = [(gap, 1.0), (membrane, eps_m)]
eot_gap, eot_m = eps_ox * gap, eps_ox * membrane / eps_m
eot = eot_gap + eot_m
share = gap_share(gap, eps_m)
cap = eps0 / ((gap + membrane / eps_m) * nm)
gate_charge, energy, gap_drop = solve_stack(stack, voltage)
assert np.isclose(gate_charge / voltage, cap, rtol=1e-8)
assert np.isclose(2 * energy / voltage**2, cap, rtol=1e-8)
assert np.isclose(gap_drop / voltage, share, rtol=1e-8)
assert np.isclose(numerical_eot(stack), eot, rtol=1e-7)
for reference in (eps_ox, 7.0):
    with_gap = numerical_eot(stack, reference)
    without_gap = numerical_eot(stack[1:], reference)
    assert abs(1 - without_gap / with_gap - 0.80) < 1e-7

# Design changes, again by matching a single oxide film.
eot_double_eps = numerical_eot([(gap, 1.0), (membrane, 2 * eps_m)])
eot_half_gap = numerical_eot([(gap / 2, 1.0), (membrane, eps_m)])
assert np.isclose(eot - eot_double_eps, eot_m / 2, rtol=1e-6)
assert np.isclose(eot - eot_half_gap, eot_gap / 2, rtol=1e-6)
eot_huge_eps = numerical_eot([(gap, 1.0), (membrane, 1e7)])
assert np.isclose(eot_huge_eps, eot_gap, rtol=1e-4)

# With linear layers, fixed interface charge changes the potential,
# not dQ/dV.
sheet_density = 1e16  # elementary charges per m2
sigma = charge * sheet_density
charged = solve_stack(stack, voltage, sigma)
charged_up = solve_stack(stack, voltage + 0.1, sigma)
shift = charged[2] - gap_drop
cap_sum = eps0 / (gap * nm) + eps0 * eps_m / (membrane * nm)
assert np.isclose(shift, sigma / cap_sum, rtol=1e-7)
assert np.isclose((charged_up[0] - charged[0]) / 0.1, cap, rtol=1e-7)

# Membrane permittivity at a higher temperature (Curie-Weiss law).
curie_weiss_temperature, hot = 35.0, 360.0
eps_hot = (eps_m * (temperature - curie_weiss_temperature)
           / (hot - curie_weiss_temperature))

# Dielectric nonlinearity: E = D/(eps0 eps_m) + beta D^3.
beta = 8e9  # V m5 / C3


def stack_voltage(displacement):
    field_m = displacement / (eps0 * eps_m) + beta * displacement**3
    return displacement * gap * nm / eps0 + field_m * membrane * nm


disp = brentq(lambda d: stack_voltage(d) - voltage, 0.0, 0.1)
step = 1e-4
slope = (stack_voltage(disp + step) - stack_voltage(disp - step)) / (2 * step)
eps_nonlinear = membrane * nm / (eps0 * (slope - gap * nm / eps0))
eps_formula = eps_m / (1 + 3 * beta * eps0 * eps_m * disp**2)
assert np.isclose(eps_nonlinear, eps_formula, rtol=1e-5)

# Slow in-plane variation of the gap: average the local capacitance.
ripple = 0.1
mean_inverse = quad(lambda a: 1 / (gap + ripple * np.cos(a)
                                  + membrane / eps_m), 0, np.pi)[0] / np.pi
eot_ripple = eps_ox / mean_inverse
assert np.isclose(eot_ripple, eps_ox * np.sqrt(
    (gap + membrane / eps_m)**2 - ripple**2), rtol=1e-7)

# Channel: two-dimensional band with spin and valley degeneracy.
mass, valleys = 0.5, 2
dos = 2 * valleys * mass * const.m_e * charge / (2 * np.pi * hbar**2)
box, energy_limit = 200 * nm, 0.1
k_limit = np.sqrt(2 * mass * const.m_e * energy_limit * charge) / hbar
index = np.arange(-100, 101) * 2 * np.pi / box
assert k_limit < index[-1]
k_points = np.sum(index[:, None]**2 + index[None, :]**2 < k_limit**2)
counted = 2 * valleys * k_points / (box**2 * energy_limit)
assert np.isclose(counted, dos, rtol=0.02)  # finite box: edge of the disc


def density(mu):
    return dos * quad(lambda e: expit((mu - e) / kT), 0, 1.5,
                      epsabs=1e-13, epsrel=1e-11, limit=200)[0]


carriers = gate_charge / charge
fermi = kT * np.log(np.expm1(carriers / (dos * kT)))
assert np.isclose(density(fermi), carriers, rtol=1e-7)
cap_q = charge * dos * (-np.expm1(-carriers / (dos * kT)))
depth, eps_channel = 0.3, 7.0
eot_depth = eps_ox * depth / eps_channel
eot_q = eps_ox * eps0 / cap_q / nm
eot_full = eot + eot_depth + eot_q
cap_with_depth = solve_stack([(depth, eps_channel)] + stack, 1.0)[0]
mu_step = 1e-4
n_low, n_high = density(fermi - mu_step), density(fermi + mu_step)
charge_change = charge * (n_high - n_low)
voltage_change = charge_change / cap_with_depth + 2 * mu_step
cap_full = charge_change / voltage_change
assert np.isclose(eps_ox * eps0 / cap_full / nm, eot_full, rtol=1e-4)


# Bare WKB exponentials at the channel band edge, barriers in eV.
# They use the free-electron mass and are not transmission probabilities:
# image forces, which nearly remove the gap barrier, and the matching at
# the barrier edges are left out. The thermal factor below leaves out the
# potential drop inside the channel.
def tunnel_log(start, end, length):
    """Natural log of the WKB factor, checked with the wave equation."""
    scale = 2 * const.m_e * charge * nm**2 / hbar**2

    def kappa2(x):
        return scale * (start + (end - start) * x / length)

    wkb = -2 * quad(lambda x: np.sqrt(kappa2(x)), 0, length)[0]
    wave = solve_ivp(lambda x, y: [y[1], kappa2(x) * y[0]], (length, 0),
                     [1.0, -np.sqrt(kappa2(length))], rtol=1e-8, atol=1e-10)
    assert wave.success
    # The WKB exponent omits a slowly varying prefactor of order one.
    assert abs(-2 * np.log(wave.y[0, -1]) - wkb) < 0.15
    return wkb


vacuum_barrier, band_offset = 4.0, 0.5
barrier_m = band_offset - gap_drop
log_gap = tunnel_log(vacuum_barrier, vacuum_barrier - gap_drop, gap)
log_m = tunnel_log(barrier_m, band_offset - voltage, membrane)
thermal = np.exp(-(barrier_m - fermi) / kT)
assert np.log(thermal) > log_m
field_gap = gap_drop / (gap * nm) / 1e8
field_m = (voltage - gap_drop) / (membrane * nm) / 1e8
breakdown = 1.0  # MV/cm, rough
assert field_m < breakdown

show("Gap thickness", gap, "nm")
show("Membrane thickness", membrane, "nm")
show("Membrane relative permittivity", eps_m)
show("SiO2 relative permittivity", eps_ox)
show("Membrane thickness / permittivity", membrane / eps_m, "nm")
show("EOT of gap", eot_gap, "nm")
show("EOT of membrane", eot_m, "nm")
show("Total EOT", eot, "nm")
show("Gap share of EOT", 100 * share, "percent")
show("Gap share, Poisson solution", 100 * gap_drop / voltage, "percent")
show("Stack capacitance", cap * 100, "uF/cm2")
show("EOT, permittivity doubled", eot_double_eps, "nm")
show("EOT, gap halved", eot_half_gap, "nm")
show("Voltage across insulators", voltage, "V")
show("Temperature", temperature, "K")
show("Voltage across gap", gap_drop, "V")
show("Voltage across membrane", voltage - gap_drop, "V")
show("Field in gap", field_gap, "MV/cm")
show("Field in membrane", field_m, "MV/cm")
show("Rough membrane breakdown field", breakdown, "MV/cm")
show("Carrier density", carriers / 1e4, "1/cm2")
show("Fixed interface charge density", sheet_density / 1e4, "1/cm2")
show("Interface potential shift", shift * 1000, "mV")
show("Gap share, permittivity 100", 100 * gap_share(gap, 100), "percent")
show("Gap share, gap 0.1 nm", 100 * gap_share(0.1, eps_m), "percent")
show("Rough Curie-Weiss temperature", curie_weiss_temperature, "K")
show("Higher temperature of use", hot, "K")
show("Permittivity when hot", eps_hot)
show("Gap share when hot", 100 * gap_share(gap, eps_hot), "percent")
show("Rough nonlinear coefficient beta", beta, "V m5/C3")
show("Permittivity with nonlinearity", eps_nonlinear)
show("Gap share with nonlinearity",
     100 * gap_share(gap, eps_nonlinear), "percent")
show("Gap ripple amplitude", ripple, "nm")
show("Total EOT with ripple", eot_ripple, "nm")
show("Channel effective mass", mass, "electron masses")
show("Channel valley degeneracy", valleys)
show("Charge depth in channel", depth, "nm")
show("Channel relative permittivity", eps_channel)
show("Oxide equivalent of charge depth", eot_depth, "nm")
show("Quantum capacitance", cap_q * 100, "uF/cm2")
show("Oxide equivalent of quantum term", eot_q, "nm")
show("Capacitance-equivalent thickness, ideal gate", eot_full, "nm")
show("Gap share of that thickness", 100 * eot_gap / eot_full, "percent")
show("Vacuum barrier at zero bias", vacuum_barrier, "eV")
show("Membrane barrier at zero bias", band_offset, "eV")
show("Membrane barrier under bias", barrier_m, "eV")
show("Fermi level from channel band edge", fermi, "eV")
show("Bare WKB exponential of gap, no image forces", np.exp(log_gap), "", 2)
show("Bare WKB exponential of membrane, free mass", np.exp(log_m), "", 2)
show("Thermal factor over membrane barrier", thermal, "", 2)
show("Thermal gain from barrier lowering", np.exp(gap_drop / kT), "", 3)
print("no test failed")
```

Printed output:

```
Gap thickness: 0.2 nm
Membrane thickness: 15 nm
Membrane relative permittivity: 300
SiO2 relative permittivity: 3.9
Membrane thickness / permittivity: 0.05 nm
EOT of gap: 0.78 nm
EOT of membrane: 0.195 nm
Total EOT: 0.975 nm
Gap share of EOT: 80 percent
Gap share, Poisson solution: 80 percent
Stack capacitance: 3.542 uF/cm2
EOT, permittivity doubled: 0.8775 nm
EOT, gap halved: 0.585 nm
Voltage across insulators: 0.25 V
Temperature: 300 K
Voltage across gap: 0.2 V
Voltage across membrane: 0.05 V
Field in gap: 10 MV/cm
Field in membrane: 0.03333 MV/cm
Rough membrane breakdown field: 1 MV/cm
Carrier density: 5.526e+12 1/cm2
Fixed interface charge density: 1e+12 1/cm2
Interface potential shift: 7.238 mV
Gap share, permittivity 100: 57.14 percent
Gap share, gap 0.1 nm: 66.67 percent
Rough Curie-Weiss temperature: 35 K
Higher temperature of use: 360 K
Permittivity when hot: 244.6
Gap share when hot: 76.53 percent
Rough nonlinear coefficient beta: 8e+09 V m5/C3
Permittivity with nonlinearity: 298.5
Gap share with nonlinearity: 79.92 percent
Gap ripple amplitude: 0.1 nm
Total EOT with ripple: 0.8936 nm
Channel effective mass: 0.5 electron masses
Channel valley degeneracy: 2
Charge depth in channel: 0.3 nm
Channel relative permittivity: 7
Oxide equivalent of charge depth: 0.1671 nm
Quantum capacitance: 26.81 uF/cm2
Oxide equivalent of quantum term: 0.1288 nm
Capacitance-equivalent thickness, ideal gate: 1.271 nm
Gap share of that thickness: 61.37 percent
Vacuum barrier at zero bias: 4 eV
Membrane barrier at zero bias: 0.5 eV
Membrane barrier under bias: 0.3 eV
Fermi level from channel band edge: -0.01042 eV
Bare WKB exponential of gap, no image forces: 0.017
Bare WKB exponential of membrane, free mass: 1e-35
Thermal factor over membrane barrier: 6.1e-06
Thermal gain from barrier lowering: 2.29e+03
no test failed
```
